# Angular spread of ions arriving at a low-k dielectric: verification in Python

```python
# Result under test: ions with transverse temperature kT (in eV) and directed
# energy E have an rms angle sqrt(kT/(2E)) in one transverse plane.
# For kT = 0.05 eV and E = 100 eV this is about 0.9 degrees.
# vx, vy: transverse velocities; vz: velocity along the wafer normal.
# The example is a low-k dielectric trench etched in an argon-containing plasma.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

kT = 0.05                 # transverse temperature, eV
E = 100.0                 # directed energy at the wafer, eV
width, depth = 50.0, 200.0  # trench, nm
Te = 3.0                  # electron temperature, eV
density = 1e17            # sheath-edge density, m^-3
pressure_mTorr = 10.0
gas_K = 300.0
sigma_cx = 5e-19          # rough charge-exchange cross-section, m^2
qe = const.e

slope = np.sqrt(kT / (2 * E))
angle_deg = np.degrees(slope)


def velocity_sum(mass_u):
    """Thermal speed, directed speed and rms angle from Boltzmann weights."""
    mass = mass_u * const.atomic_mass
    vx = np.linspace(-5000.0, 5000.0, 20001)
    weight = np.exp(-mass * vx**2 / (2 * kT * qe))
    weight /= weight.sum()
    vz = np.sqrt(2 * E * qe / mass)
    vx_rms = np.sqrt(np.sum(weight * vx**2))
    theta_rms = np.sqrt(np.sum(weight * np.arctan(vx / vz)**2))
    return vx_rms, vz, theta_rms


mass_light, mass_heavy = 40.0, 69.0   # rounded masses of Ar+ and CF3+, u
vx_light, vz_light, theta_light = velocity_sum(mass_light)
vx_heavy, vz_heavy, theta_heavy = velocity_sum(mass_heavy)
for mass_u, speed in ((mass_light, vx_light), (mass_heavy, vx_heavy)):
    expected = np.sqrt(kT * qe / (mass_u * const.atomic_mass))
    assert abs(speed / expected - 1) < 1e-8
for theta in (theta_light, theta_heavy):
    assert abs(theta / slope - 1) < 5e-4
    assert abs(theta / (slope * (1 - slope**2)) - 1) < 1e-6
assert round(np.degrees(theta_light), 1) == 0.9


def fly(field_z, field_x, length, vx0, vz0):
    """Trajectory in units where v^2 = 2*energy in eV; returns final vx, vz."""
    def rhs(t, y):
        return [y[1], field_z(y[0]), field_x]

    def arrival(t, y):
        return y[0] - length
    arrival.terminal = True
    arrival.direction = 1
    run = solve_ivp(rhs, (0, 10 * length / vz0), [0.0, vz0, vx0],
                    method="DOP853", rtol=1e-10, atol=1e-12, events=arrival)
    assert len(run.y_events[0]) == 1
    return run.y_events[0][0][2], run.y_events[0][0][1]


# Acceleration through a sheath; length is measured in sheath thicknesses.
drop = E - Te / 2


def sheath_field(z):
    return 4 / 3 * drop * max(z, 0.0)**(1 / 3)


vx_end, vz_end = fly(sheath_field, 0.0, 1.0, np.sqrt(kT), np.sqrt(Te))
edge_deg = np.degrees(np.arctan(np.sqrt(kT / Te)))
wafer_deg = np.degrees(np.arctan(vx_end / vz_end))
assert abs(wafer_deg / angle_deg - 1) < 2e-4

# Sampled ions: polar angle and first contact with a trench sidewall.
rng = np.random.default_rng(7)
count = 2_000_000
vz = np.sqrt(2 * E)
vx = rng.normal(0, np.sqrt(kT), count)
vy = rng.normal(0, np.sqrt(kT), count)
polar_sample = np.sqrt(np.mean(np.arctan(np.hypot(vx, vy) / vz)**2))
polar = np.sqrt(kT / E)
assert abs(polar_sample / polar - 1) < 2e-3   # sampling noise and small angle
x_bottom = rng.uniform(0, width, count) + depth * vx / vz
wall_sample = np.mean((x_bottom < 0) | (x_bottom > width))
wall = np.sqrt(2 / np.pi) * slope * depth / width
noise = np.sqrt(wall * (1 - wall) / count)
assert abs(wall_sample - wall) < 5 * noise

# Transverse charging voltage that turns an ion by the thermal rms angle.
charging = 2 * E * slope * width / depth
vx_c, vz_c = fly(lambda z: 0.0, charging / width, depth, 0.0, vz)
assert abs(vx_c / vz_c / slope - 1) < 1e-7

# Uniform spread of directed energy, a simple stand-in for radio-frequency bias.
# A real bias gives a distribution peaked at both ends, which over the same range
# raises the rms angle more: a factor of about 1.075 for a slow sinusoidal sweep
# and 1.155 for two equal peaks at the ends, against 1.048 for the uniform spread.
E_low, E_high = 50.0, 150.0
mean_inverse = quad(lambda e: 1 / e, E_low, E_high)[0] / (E_high - E_low)
inverse_formula = np.log(E_high / E_low) / (E_high - E_low)
assert abs(mean_inverse / inverse_formula - 1) < 1e-9
spread_factor = np.sqrt(E * mean_inverse)

# Child law sheath, which neglects electrons and the ions' entry energy. With a
# weak field at the sheath edge, keeping both gives a thicker sheath.
# The profile is checked against Poisson's equation under the same neglect.
debye = np.sqrt(const.epsilon_0 * Te / (density * qe))
sheath = np.sqrt(2) / 3 * debye * (2 * drop / Te)**0.75


def potential_drop(z):
    return drop * (z / sheath)**(4 / 3)


ion_mass = mass_light * const.atomic_mass
current = qe * density * np.sqrt(qe * Te / ion_mass)
for part in (0.3, 0.5, 0.8):
    z, h = part * sheath, 1e-3 * sheath
    curvature = (potential_drop(z + h) - 2 * potential_drop(z)
                 + potential_drop(z - h)) / h**2
    speed = np.sqrt(2 * qe * potential_drop(z) / ion_mass)
    assert abs(curvature * const.epsilon_0 * speed / current - 1) < 1e-4

# Charge exchange only: new ions start at a uniformly distributed depth, with the
# gas temperature across the sheath and no speed along it. Elastic scattering is
# left out, although it may widen the angular spread more than charge exchange.
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_K)
free_path = 1 / (gas_density * sigma_cx)
hit = 1 - np.exp(-sheath / free_path)
gas_eV = const.k * gas_K / qe


def born_mean_square(points):
    """Mean square angle of new ions; distance to wafer is t^3 thicknesses."""
    t = (np.arange(points) + 0.5) / points
    gained = -drop * np.expm1(4 / 3 * np.log1p(-t**3))
    g = np.linspace(-8, 8, 401)
    gauss = np.exp(-g**2 / 2)
    gauss /= gauss.sum()
    ratio = np.sqrt(gas_eV / (2 * gained))[:, None] * g[None, :]
    return np.mean(3 * t**2 * (np.arctan(ratio)**2 @ gauss))


born = born_mean_square(2000)
assert abs(born_mean_square(1000) / born - 1) < 1e-3
mixed = np.sqrt((1 - hit) * theta_light**2 + hit * born)

print(f"Transverse temperature: {kT:.2f} eV")
print(f"Transverse temperature converted: {kT * qe / const.k:.0f} K")
print(f"Directed energy: {E:.0f} eV")
print(f"Ratio kT/(2E): {slope**2:.2e} (no unit)")
print(f"Rms angle, formula: {slope:.5f} rad")
print(f"Rms angle, formula: {angle_deg:.4f} degrees")
print(f"Rms angle, velocity sum: {np.degrees(theta_light):.4f} degrees")
print(f"Relative small-angle correction: {theta_light / slope - 1:.2e}")
print(f"Light ion mass (Ar+, rounded): {mass_light:.0f} u")
print(f"Light ion rms vx: {vx_light:.1f} m/s")
print(f"Light ion vz: {vz_light:.0f} m/s")
print(f"Heavy ion mass (CF3+, rounded): {mass_heavy:.0f} u")
print(f"Heavy ion rms vx: {vx_heavy:.1f} m/s")
print(f"Heavy ion vz: {vz_heavy:.0f} m/s")
print(f"Heavy ion rms angle: {np.degrees(theta_heavy):.4f} degrees")
print(f"Polar rms angle, formula: {np.degrees(polar):.3f} degrees")
print(f"Polar rms angle, sampled: {np.degrees(polar_sample):.3f} degrees")
print(f"Electron temperature: {Te:.1f} eV")
print(f"Energy at sheath edge: {Te / 2:.1f} eV")
print(f"Sheath voltage drop: {drop:.1f} V")
print(f"Angle at sheath edge for rms vx: {edge_deg:.2f} degrees")
print(f"Same ion at wafer, trajectory: {wafer_deg:.4f} degrees")
print(f"Trench width: {width:.0f} nm")
print(f"Trench depth: {depth:.0f} nm")
print(f"Rms sideways drift at bottom: {depth * slope:.2f} nm")
print(f"Sidewall fraction, formula: {100 * wall:.2f} percent")
print(f"Sidewall fraction, sampled: {100 * wall_sample:.2f} percent")
print(f"Charging voltage matching rms angle: {charging:.2f} V")
print(f"Bias energy range, lower end: {E_low:.0f} eV")
print(f"Bias energy range, upper end: {E_high:.0f} eV")
print(f"Rms angle factor from energy spread: {spread_factor:.3f}")
print(f"Rms angle with energy spread: {angle_deg * spread_factor:.3f} degrees")
print(f"Sheath-edge density: {density:.1e} m^-3")
print(f"Debye length: {debye * 1e6:.1f} micrometres")
print(f"Sheath thickness: {sheath * 1e3:.3f} mm")
print(f"Gas pressure: {pressure_mTorr:.0f} mTorr")
print(f"Gas temperature: {gas_K:.0f} K")
print(f"Gas thermal energy kT: {gas_eV:.4f} eV")
print(f"Gas density: {gas_density:.2e} m^-3")
print(f"Charge-exchange cross-section: {sigma_cx:.1e} m^2")
print(f"Charge-exchange free path: {free_path * 1e3:.2f} mm")
print(f"Charge-exchange probability in sheath: {100 * hit:.1f} percent")
print(f"Rms angle of new ions: {np.degrees(np.sqrt(born)):.2f} degrees")
print(f"Rms angle of mixture: {np.degrees(mixed):.3f} degrees")
print("PASS")
```

Printed output:

```
Transverse temperature: 0.05 eV
Transverse temperature converted: 580 K
Directed energy: 100 eV
Ratio kT/(2E): 2.50e-04 (no unit)
Rms angle, formula: 0.01581 rad
Rms angle, formula: 0.9059 degrees
Rms angle, velocity sum: 0.9057 degrees
Relative small-angle correction: -2.50e-04
Light ion mass (Ar+, rounded): 40 u
Light ion rms vx: 347.3 m/s
Light ion vz: 21964 m/s
Heavy ion mass (CF3+, rounded): 69 u
Heavy ion rms vx: 264.4 m/s
Heavy ion vz: 16723 m/s
Heavy ion rms angle: 0.9057 degrees
Polar rms angle, formula: 1.281 degrees
Polar rms angle, sampled: 1.281 degrees
Electron temperature: 3.0 eV
Energy at sheath edge: 1.5 eV
Sheath voltage drop: 98.5 V
Angle at sheath edge for rms vx: 7.36 degrees
Same ion at wafer, trajectory: 0.9059 degrees
Trench width: 50 nm
Trench depth: 200 nm
Rms sideways drift at bottom: 3.16 nm
Sidewall fraction, formula: 5.05 percent
Sidewall fraction, sampled: 5.04 percent
Charging voltage matching rms angle: 0.79 V
Bias energy range, lower end: 50 eV
Bias energy range, upper end: 150 eV
Rms angle factor from energy spread: 1.048
Rms angle with energy spread: 0.950 degrees
Sheath-edge density: 1.0e+17 m^-3
Debye length: 40.7 micrometres
Sheath thickness: 0.443 mm
Gas pressure: 10 mTorr
Gas temperature: 300 K
Gas thermal energy kT: 0.0259 eV
Gas density: 3.22e+20 m^-3
Charge-exchange cross-section: 5.0e-19 m^2
Charge-exchange free path: 6.21 mm
Charge-exchange probability in sheath: 6.9 percent
Rms angle of new ions: 1.73 degrees
Rms angle of mixture: 0.985 degrees
PASS
```
